# Exchange Cost of Singlet-Pairing a High-Spin Metal Electron with a Ligand Radical: a program that tests the result

```python
"""
Result under test: pairing one electron (orbital a) of a high-spin metal atom
into a covalent singlet with a ligand radical (orbital L) raises the exchange
energy inside the atom by
    C_a = (1/2) * sum_j K_aj,    K_aj = (aj|ja),
where j runs over the m remaining unpaired metal orbitals, which stay high-spin.
Delta : singlet-triplet gap of the bond pair alone
n_a   : number of electrons that the bond pair keeps in the metal orbital a
Example: Cr atom, 3d5 4s1 septet, nonrelativistic ROHF in the def2-TZVP basis.
Metal orbitals are numbered 0 = 4s, 1..5 = 3d; the ligand orbital is number 6.
"""
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, ao2mo
from pyscf.fci import direct_spin1, spin_op

EV = const.physical_constants["Hartree energy in eV"][0]
KJMOL = const.e * const.N_A / 1000.0      # kJ/mol per eV
KB = const.k / const.e                    # eV/K
NORB, LIG = 7, 6
rng = np.random.default_rng(7)

# ---------------------------------------------------------------- Cr atom
mol = gto.M(atom="Cr 0 0 0", basis="def2-tzvp", spin=6, verbose=0)
rohf = scf.ROHF(mol)
rohf.conv_tol = 1e-11
rohf.max_cycle = 200
rohf.kernel()
assert rohf.converged
overlap = mol.intor("int1e_ovlp")
labels = mol.ao_labels(fmt=None)
is_s = np.array([lab[2].endswith("s") for lab in labels])
is_d = np.array([lab[2].endswith("d") for lab in labels])
core = rohf.mo_coeff[:, rohf.mo_occ == 2]
opened = rohf.mo_coeff[:, rohf.mo_occ == 1]
weights = opened * (overlap @ opened)
s_weight = weights[is_s].sum(axis=0)
d_weight = weights[is_d].sum(axis=0)
order = np.argsort(-s_weight)
assert s_weight[order[0]] > 0.999 and np.all(d_weight[order[1:]] > 0.999)
orb_s = opened[:, order[:1]]
orb_d = opened[:, order[1:]]
# turn the degenerate d set to the standard real d orbitals
shell = [i for i, lab in enumerate(labels) if lab[2] == "3d"]
d_names = [labels[i][3] for i in shell]
left, _, right = np.linalg.svd(orb_d[shell])
orb_d = orb_d @ (left @ right).T
metal = np.hstack([orb_s, orb_d])
Z2 = 1 + d_names.index("z^2")


def two_electron(orbitals):
    n = orbitals.shape[1]
    return ao2mo.restore(1, ao2mo.kernel(mol, orbitals), n)


eri_metal = two_electron(metal)
K = np.einsum("ijji->ij", eri_metal).copy()
np.fill_diagonal(K, 0.0)
sumK = K.sum(axis=1)                      # hartree
cost = 0.5 * sumK * EV                    # eV
K_sd = K[0, 1:].mean()
assert np.ptp(K[0, 1:]) < 1e-5            # spherical atom

# the exchange sum is the same for every real d orbital
turn = np.linalg.qr(rng.normal(size=(5, 5)))[0]
eri_turned = two_electron(np.hstack([orb_s, orb_d @ turn]))
K_turned = np.einsum("ijji->ij", eri_turned).copy()
np.fill_diagonal(K_turned, 0.0)
assert np.max(np.abs(K_turned.sum(axis=1)[1:] - sumK[Z2])) < 1e-5
assert np.ptp(K[Z2, 1:][np.arange(1, 6) != Z2]) > 1e-3   # single K differ


# ------------------------------------------- explicit many-electron states
def pair_vector(amp, a):
    """CI vector: pair amplitude amp[p,q] (up electron in p, down electron
    in q, with p,q in {a, ligand}); the other metal electrons are all up."""
    strings = sorted((2**NORB - 1) ^ (1 << k) for k in range(NORB))
    rest = [k for k in range(NORB) if k not in (a, LIG)]
    ci = np.zeros((NORB, NORB))
    for i, p in enumerate((a, LIG)):
        string = sum(1 << k for k in rest) + (1 << p)
        phase = (-1) ** sum(k < p for k in rest)
        for j, q in enumerate((a, LIG)):
            ci[strings.index(string), q] = phase * amp[i, j]
    return ci


def energy(h, g, ci):
    return direct_spin1.energy(h, g, ci, NORB, (6, 1))


covalent = np.array([[0.0, 1.0], [1.0, 0.0]]) / np.sqrt(2)
unpaired = np.array([[0.0, 1.0], [0.0, 0.0]])   # atom high-spin, ligand down

dm_core = 2 * core @ core.T
vj, vk = scf.hf.get_jk(mol, dm_core)
h = np.zeros((NORB, NORB))
h[:6, :6] = metal.T @ (rohf.get_hcore() + vj - 0.5 * vk) @ metal
h[LIG, LIG] = -0.5                              # distant model ligand
g = np.zeros((NORB,) * 4)
g[:6, :6, :6, :6] = eri_metal
g[LIG, LIG, LIG, LIG] = 0.6
ci_cost = {}
for a in (0, Z2):
    paired = pair_vector(covalent, a)
    assert abs(spin_op.spin_square0(paired, NORB, (6, 1))[1] - 6) < 1e-8
    ci_cost[a] = EV * (energy(h, g, paired)
                       - energy(h, g, pair_vector(unpaired, a)))
    assert abs(ci_cost[a] - cost[a]) < 1e-7

# any singlet pair (polar, ionic parts included), random integrals
hr = rng.normal(size=(NORB, NORB))
hr = hr + hr.T
vec = rng.normal(size=(9, NORB, NORB))
vec = vec + vec.transpose(0, 2, 1)
gr = np.einsum("kpq,krs->pqrs", vec, vec)
for a in (0, 2, 5):
    amp = rng.normal(size=(2, 2))
    amp = amp + amp.T
    amp /= np.linalg.norm(amp)
    rho = 2 * amp @ amp
    pr = [a, LIG]
    rest = [k for k in range(NORB) if k not in pr]
    gp = gr[np.ix_(pr, pr, pr, pr)]
    formula = np.sum(rho * hr[np.ix_(pr, pr)])
    formula += np.einsum("pq,rs,prqs->", amp, amp, gp)
    for j in rest:
        coul = gr[np.ix_(pr, pr, [j], [j])][:, :, 0, 0]
        exch = gr[np.ix_(pr, [j], [j], pr)][:, 0, 0, :]
        formula += hr[j, j] + np.sum(rho * (coul - 0.5 * exch))
        formula += sum(gr[j, j, k, k] - gr[j, k, k, j] for k in rest if k < j)
    explicit = energy(hr, gr, pair_vector(amp, a))
    assert abs(explicit - formula) < 1e-8 * max(1.0, abs(formula))

# ------------------------------- all-electron energy of a flipped electron
uhf = scf.UHF(mol)
uhf.conv_tol = 1e-10
uhf.max_cycle = 200
dm_up = core @ core.T + metal @ metal.T
dm_down = core @ core.T
e_high = uhf.energy_tot(dm=np.array([dm_up, dm_down]))
flip = {}
for a in (0, Z2):
    one = np.outer(metal[:, a], metal[:, a])
    dm_flip = np.array([dm_up - one, dm_down + one])
    flip[a] = EV * (uhf.energy_tot(dm=dm_flip) - e_high)
    assert abs(flip[a] - 2 * cost[a]) < 1e-5
    if a == 0:
        dm_start = dm_flip
uhf.kernel(dm0=np.array([dm_up, dm_down]))
assert uhf.converged
mol_flip = gto.M(atom="Cr 0 0 0", basis="def2-tzvp", spin=4, verbose=0)
uhf_flip = scf.UHF(mol_flip)
uhf_flip.conv_tol = 1e-10
uhf_flip.max_cycle = 200
uhf_flip.kernel(dm0=dm_start)
assert uhf_flip.converged
s2_flip = uhf_flip.spin_square()[0]
assert abs(s2_flip - 7.0) < 0.1           # still 3d5 up, 4s down
flip_relaxed = EV * (uhf_flip.e_tot - uhf.e_tot)
assert flip_relaxed > 0

# ------------------------------------------------ seven explicit spins 1/2
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]


def spin(i, axis):
    return np.kron(np.kron(np.eye(2**i), pauli[axis] / 2), np.eye(2**(6 - i)))


S = [[spin(i, x) for x in range(3)] for i in range(7)]
dot = {(i, j): sum(S[i][x] @ S[j][x] for x in range(3)).real
       for i in range(7) for j in range(i + 1, 7)}
one128 = np.eye(128)
H_atom = sum(-2 * EV * K[i, j] * (dot[i, j] - one128 / 4)
             for i in range(6) for j in range(i + 1, 6))


def net_cost(a, delta):
    """Lowest energy above (high-spin atom + perfect singlet pair), eV."""
    H = H_atom + delta * (dot[a, LIG] + 0.75 * one128)
    return np.linalg.eigvalsh(H)[0]


def pp_vector(a):
    v = np.zeros(128)
    v[2**(6 - LIG)] = 1 / np.sqrt(2)
    v[2**(6 - a)] = -1 / np.sqrt(2)
    return v


for a in (0, Z2):
    v = pp_vector(a)
    assert abs(v @ H_atom @ v - cost[a]) < 1e-9

# atomic spin states contained in the paired state (4s bond, m = 5)
m = 5
v = pp_vector(0)
S2_atom = 4.5 * one128 + 2 * sum(dot[i, j] for i in range(6)
                                 for j in range(i + 1, 6))
val, states = np.linalg.eigh(S2_atom)
high = states[:, np.abs(val - 12) < 1e-6]
v_high = high @ (high.T @ v)
w_high = v_high @ v_high
v_low = v - v_high
w_low = v_low @ v_low
gap = v_low @ H_atom @ v_low / w_low
assert abs(v_low @ S2_atom @ v_low / w_low - 6) < 1e-8
assert abs(w_high - (m + 2) / (2 * m + 2)) < 1e-10
assert abs(gap - (m + 1) * K_sd * EV) < 1e-3

# spin recoupling: closed form for equal K, leading term for unequal K
k = K_sd * EV
for delta in (1e-4, 0.5, 2.5, 5.0, 50.0):
    closed = m * k / 2 + 0.5 * (delta + k - np.sqrt(
        (delta + k)**2 + m * (m + 2) * k**2))
    assert abs(net_cost(0, delta) - closed) < 1e-3
assert net_cost(0, 1e-4) < 1e-3
big = 2000.0
second = (0.25 * sumK[Z2]**2 + 0.5 * np.sum(K[Z2]**2)) * EV**2
assert abs((cost[Z2] - net_cost(Z2, big)) * big / second - 1) < 0.01

# ----------------------------------------------------------------- output
print("Cr atom, 3d5 4s1 septet, ROHF/def2-TZVP, nonrelativistic")
print(f"total energy: {rohf.e_tot:.5f} hartree")
print(f"K(4s,3d), each of five: {K_sd*EV:.4f} eV")
for i, name in enumerate(d_names):
    if i + 1 != Z2:
        print(f"K(3d z^2, 3d {name}): {K[Z2, i+1]*EV:.4f} eV")
print(f"sum of K for 4s: {sumK[0]*EV:.4f} eV")
print(f"sum of K for 3d: {sumK[Z2]*EV:.4f} eV")
for a, name in ((0, "4s"), (Z2, "3d")):
    print(f"pairing cost, {name} bond: {cost[a]:.4f} eV"
          f" = {cost[a]*KJMOL:.1f} kJ/mol")
    print(f"  same from explicit many-electron state: {ci_cost[a]:.4f} eV")
    print(f"  all-electron flip energy, frozen orbitals: {flip[a]:.4f} eV")
print(f"3d cost minus 4s cost: {cost[Z2]-cost[0]:.4f} eV")
print(f"weight of high-spin atom in 4s-paired state: {w_high:.4f}")
print(f"weight of low-spin atom in 4s-paired state: {w_low:.4f}")
print(f"low-spin minus high-spin atom, frozen: {gap:.4f} eV")
print("Further estimates")
print(f"4s flip energy, relaxed orbitals (UHF): {flip_relaxed:.4f} eV")
print(f"  <S^2> of the relaxed flipped state: {s2_flip:.3f}")
print(f"  half of it, 4s, separate orbitals for each spin arrangement, not the relaxed pairing cost: {flip_relaxed/2:.4f} eV")
n_a = 0.7
print(f"polar bond, electrons kept in metal orbital: {n_a:.1f}")
for a, name in ((0, "4s"), (Z2, "3d")):
    print(f"  total exchange lost, ionization part included, not the pairing cost, {name} bond: {(1-n_a/2)*sumK[a]*EV:.4f} eV")
for delta in (2.5, 5.0, 10.0):
    print(f"net cost after spin recoupling, Delta = {delta:.1f} eV:"
          f" 4s {net_cost(0, delta):.4f} eV, 3d {net_cost(Z2, delta):.4f} eV")
print(f"leading recoupling term, 3d, Delta = 5.0 eV: {second/5.0:.4f} eV")
T = 600.0
print(f"thermal energy at {T:.0f} K: {KB*T:.4f} eV")
print(f"low-spin/high-spin atom population from the frozen-orbital gap, far below the real one, at {T:.0f} K:"
      f" {5/7*np.exp(-gap/(KB*T)):.1e}")
print("checks complete")
```

Output:

```
Cr atom, 3d5 4s1 septet, ROHF/def2-TZVP, nonrelativistic
total energy: -1043.33434 hartree
K(4s,3d), each of five: 0.2211 eV
K(3d z^2, 3d xy): 0.8592 eV
K(3d z^2, 3d yz): 0.5219 eV
K(3d z^2, 3d xz): 0.5219 eV
K(3d z^2, 3d x2-y2): 0.8592 eV
sum of K for 4s: 1.1056 eV
sum of K for 3d: 2.9833 eV
pairing cost, 4s bond: 0.5528 eV = 53.3 kJ/mol
  same from explicit many-electron state: 0.5528 eV
  all-electron flip energy, frozen orbitals: 1.1056 eV
pairing cost, 3d bond: 1.4917 eV = 143.9 kJ/mol
  same from explicit many-electron state: 1.4917 eV
  all-electron flip energy, frozen orbitals: 2.9833 eV
3d cost minus 4s cost: 0.9389 eV
weight of high-spin atom in 4s-paired state: 0.5833
weight of low-spin atom in 4s-paired state: 0.4167
low-spin minus high-spin atom, frozen: 1.3267 eV
Further estimates
4s flip energy, relaxed orbitals (UHF): 0.9267 eV
  <S^2> of the relaxed flipped state: 7.000
  half of it, 4s, separate orbitals for each spin arrangement, not the relaxed pairing cost: 0.4634 eV
polar bond, electrons kept in metal orbital: 0.7
  total exchange lost, ionization part included, not the pairing cost, 4s bond: 0.7186 eV
  total exchange lost, ionization part included, not the pairing cost, 3d bond: 1.9391 eV
net cost after spin recoupling, Delta = 2.5 eV: 4s 0.4037 eV, 3d 0.6855 eV
net cost after spin recoupling, Delta = 5.0 eV: 4s 0.4721 eV, 3d 0.9723 eV
net cost after spin recoupling, Delta = 10.0 eV: 4s 0.5111 eV, 3d 1.1971 eV
leading recoupling term, 3d, Delta = 5.0 eV: 0.6520 eV
thermal energy at 600 K: 0.0517 eV
low-spin/high-spin atom population from the frozen-orbital gap, far below the real one, at 600 K: 5.1e-12
checks complete
```
